**Ohnishi numbers of PS and PMMA, and what they predict for a film**

The Ohnishi number is O = N/(N_C − N_O), where N counts all atoms of a repeat unit and N_C and N_O count its carbons and oxygens. It is 2 for polystyrene and 5 for poly(methyl methacrylate), so the empirical rule R = kO, with the same k for both, gives an etch-rate ratio of 2.5. The program asserts the atom counts from molecular graphs of monomers, open chains and closed chains, and the copolymer formula from explicit mixed chains. It also compares the film formulas with time-stepped etching and the trench width with a spatial grid. For a 30 nm film, the output shows 18 nm of polystyrene left when the methacrylate is cleared, and 13.4 nm after a 6 nm underlayer is opened as well. A common additive rate of +0.1 or −0.1 nm/s changes the ratio to 2.2 or 3.0. These checks confirm the counting and the consequences of the rule; they do not test the rule against measured etch rates.

## Check in Python

```python
# Result under test: the Ohnishi number O = N/(N_C - N_O) is 2 for polystyrene
# (PS) and 5 for poly(methyl methacrylate) (PMMA). With thickness etch rate
# R = k*O and a common k, PMMA therefore etches 2.5 times faster than PS.
# N: all atoms in a repeat unit; N_C, N_O: its carbon and oxygen atoms.
# f: mole fraction of methacrylate units; b: additive rate common to both.
# Atom counts come from molecular graphs whose free valences hold hydrogen.
from fractions import Fraction
import numpy as np

VALENCE = {"C": 4, "O": 2}
MASS = {"C": 12.011, "H": 1.008, "O": 15.999}   # g/mol

# Each unit: heavy atoms and bonds (atom, atom, order).
# Atom 0 is the backbone CH2; atom 1 is the substituted backbone carbon.
STYRENE = ("CCCCCCCC", [(0, 1, 1), (1, 2, 1), (2, 3, 2), (3, 4, 1),
                       (4, 5, 2), (5, 6, 1), (6, 7, 2), (7, 2, 1)])
METHACRYLATE = ("CCCCOOC", [(0, 1, 1), (1, 2, 1), (1, 3, 1),
                            (3, 4, 2), (3, 5, 1), (5, 6, 1)])


def count_atoms(units, closed=False):
    """Build a chain of units, fill valences with H, and count atoms."""
    elements, bonds, starts = [], [], []
    for symbols, unit_bonds in units:
        start = len(elements)
        starts.append(start)
        elements.extend(symbols)
        bonds.extend((i + start, j + start, order)
                     for i, j, order in unit_bonds)
    for left, right in zip(starts[:-1], starts[1:]):
        bonds.append((left + 1, right, 1))
    if closed:
        bonds.append((starts[-1] + 1, starts[0], 1))
    used = [0] * len(elements)
    for i, j, order in bonds:
        used[i] += order
        used[j] += order
    free = [VALENCE[e] - u for e, u in zip(elements, used)]
    assert min(free) >= 0
    return {"C": elements.count("C"), "H": sum(free),
            "O": elements.count("O")}


def ohnishi(atoms):
    return Fraction(sum(atoms.values()), atoms["C"] - atoms["O"])


# Monomers: the backbone bond is double.
def monomer(unit):
    symbols, bonds = unit
    return symbols, [(0, 1, 2)] + bonds[1:]


ps = count_atoms([monomer(STYRENE)])
pmma = count_atoms([monomer(METHACRYLATE)])
o_ps, o_pmma = ohnishi(ps), ohnishi(pmma)
ratio = o_pmma / o_ps
assert ps == {"C": 8, "H": 8, "O": 0}
assert pmma == {"C": 5, "H": 8, "O": 2}
assert (o_ps, o_pmma, ratio) == (2, 5, Fraction(5, 2))

# A closed polymer chain has no ends: it must match the monomer count.
for unit, atoms in ((STYRENE, ps), (METHACRYLATE, pmma)):
    ring = count_atoms([unit] * 10, closed=True)
    assert ring == {e: 10 * n for e, n in atoms.items()}

# Open chains carry two hydrogen end groups.
n_chain = 250
open_ps = ohnishi(count_atoms([STYRENE] * n_chain))
open_pmma = ohnishi(count_atoms([METHACRYLATE] * n_chain))
assert open_ps - o_ps == Fraction(2, n_chain * 8)
assert open_pmma - o_pmma == Fraction(2, n_chain * 3)

heavy_ps = Fraction(ps["C"] + ps["O"], ps["C"] - ps["O"])
heavy_pmma = Fraction(pmma["C"] + pmma["O"], pmma["C"] - pmma["O"])
heavy_ratio = heavy_pmma / heavy_ps
assert heavy_ratio == Fraction(7, 3)


# Copolymer number: the formula is compared with explicit mixed chains.
def mixed_ohnishi(f):
    return (16 - f) / (8 - 5 * f)


for n_mma in range(11):
    chain = [STYRENE] * (10 - n_mma) + [METHACRYLATE] * n_mma
    explicit = ohnishi(count_atoms(chain, closed=True))
    assert explicit == mixed_ohnishi(Fraction(n_mma, 10))
f_under = 0.4
o_under = mixed_ohnishi(f_under)
o_average = (1 - f_under) * float(o_ps) + f_under * float(o_pmma)
assert o_under < o_average


# Removal ledger: one credit removes one carbon not carried off by oxygen.
def ledger_volume(atoms, unit_volume, credits):
    volume = 0.0
    saved = 0
    for _ in range(credits):
        saved += 1
        if saved == atoms["C"] - atoms["O"]:
            volume += unit_volume
            saved = 0
    return volume


credits = 24000
equal_ratio = (ledger_volume(pmma, sum(pmma.values()), credits)
               / ledger_volume(ps, sum(ps.values()), credits))
assert abs(equal_ratio - float(ratio)) < 1e-9

density_ps, density_pmma = 1.05, 1.18          # g/cm3, rough
mass_ps = sum(MASS[e] * n for e, n in ps.items())
mass_pmma = sum(MASS[e] * n for e, n in pmma.items())
volume_ps = mass_ps / density_ps               # cm3/mol
volume_pmma = mass_pmma / density_pmma
density_ratio = (volume_pmma / 3) / (volume_ps / 8)
ledger_ratio = (ledger_volume(pmma, volume_pmma, credits)
                / ledger_volume(ps, volume_ps, credits))
assert abs(ledger_ratio - density_ratio) < 1e-9

# Film example, lengths in nm and times in s.
period, thickness, underlayer = 28.0, 30.0, 6.0
rate_pmma = 1.0
k = rate_pmma / float(o_pmma)
rate_ps = k * float(o_ps)
rate_under = k * o_under


def etch_until_open(layers, mask_rate, step=0.001):
    """Etch a layered column to its floor; return time and PS left."""
    time, mask = 0.0, thickness
    for height, rate in layers:
        while height > 1e-9:
            height -= rate * step
            mask -= mask_rate * step
            time += step
    return time, mask


clear_time = thickness / rate_pmma
ps_left = thickness * (1 - float(o_ps / o_pmma))
sim_time, sim_left = etch_until_open([(thickness, rate_pmma)], rate_ps)
assert abs(sim_time - clear_time) < 0.003      # time-step error
assert abs(sim_left - ps_left) < 0.003

under_time = underlayer / rate_under
ps_left_under = ps_left - rate_ps * under_time
sim_time, sim_left = etch_until_open(
    [(thickness, rate_pmma), (underlayer, rate_under)], rate_ps)
assert abs(sim_time - clear_time - under_time) < 0.004
assert abs(sim_left - ps_left_under) < 0.004

ps_left_density = thickness * (1 - 1 / density_ratio)

# A common additive rate changes the ratio although k stays fixed.
offset_results = []
for b in (0.1, -0.1):
    shifted_ratio = (rate_pmma + b) / (rate_ps + b)
    shifted_left = thickness * (1 - 1 / shifted_ratio)
    _, sim_left = etch_until_open([(thickness, rate_pmma + b)], rate_ps + b)
    assert abs(sim_left - shifted_left) < 0.003
    offset_results.append((b, shifted_ratio, shifted_left))
assert offset_results[0][1] < float(ratio) < offset_results[1][1]

# Diffuse walls: independent vertical columns on a fine lateral grid.
wall_width = 5.0
domain = period / 2
x = np.linspace(-period / 2, period / 2, 56001)
f_local = 0.5 * (np.tanh(2 * (x + domain / 2) / wall_width)
                 - np.tanh(2 * (x - domain / 2) / wall_width))
height_left = thickness - k * mixed_ohnishi(f_local) * clear_time
half_height = ps_left / 2
trench_grid = np.count_nonzero(height_left < half_height) * (x[1] - x[0])
o_star = (thickness - half_height) / (k * clear_time)
f_star = (8 * o_star - 16) / (5 * o_star - 1)
wall_shift = wall_width / 2 * np.arctanh(2 * f_star - 1)
trench = domain - 2 * wall_shift
assert abs(trench_grid - trench) < 0.01        # grid and far-wall tail
center_residue = height_left.min()

for name, atoms, number in (("PS", ps, o_ps), ("PMMA", pmma, o_pmma)):
    print(f"{name} atoms C, H, O: {atoms['C']}, {atoms['H']}, {atoms['O']}")
    print(f"{name} total atoms N: {sum(atoms.values())}")
    print(f"{name} N_C - N_O: {atoms['C'] - atoms['O']}")
    print(f"{name} Ohnishi number: {float(number):.1f}")
print(f"PMMA/PS etch-rate ratio: {float(ratio):.2f}")
print(f"Ratio if H is wrongly omitted: {float(heavy_ratio):.3f}")
print(f"Units in open test chain: {n_chain}")
print(f"Open-chain PS number: {float(open_ps):.4f}")
print(f"Open-chain PMMA number: {float(open_pmma):.4f}")
print(f"Lamellar period: {period:.1f} nm")
print(f"Film thickness: {thickness:.1f} nm")
print(f"PMMA etch rate, rough: {rate_pmma:.2f} nm/s")
print(f"Rate constant k: {k:.3f} nm/s")
print(f"PS etch rate: {rate_ps:.3f} nm/s")
print(f"PMMA clearing time: {clear_time:.1f} s")
print(f"PS lost: {thickness - ps_left:.1f} nm")
print(f"PS left: {ps_left:.1f} nm")
print(f"PS density, rough: {density_ps:.2f} g/cm3")
print(f"PMMA density, rough: {density_pmma:.2f} g/cm3")
print(f"PS unit molar mass: {mass_ps:.2f} g/mol")
print(f"PMMA unit molar mass: {mass_pmma:.2f} g/mol")
print(f"PS unit molar volume: {volume_ps:.2f} cm3/mol")
print(f"PMMA unit molar volume: {volume_pmma:.2f} cm3/mol")
print(f"Ratio with real densities: {density_ratio:.3f}")
print(f"PS left with real densities: {ps_left_density:.2f} nm")
for b, shifted_ratio, shifted_left in offset_results:
    print(f"Ratio for b = {b:+.1f} nm/s: {shifted_ratio:.2f}")
    print(f"PS left for b = {b:+.1f} nm/s: {shifted_left:.2f} nm")
print(f"Underlayer thickness: {underlayer:.1f} nm")
print(f"Underlayer MMA mole fraction: {f_under:.2f}")
print(f"Underlayer Ohnishi number: {o_under:.2f}")
print(f"Wrong mole-average number: {o_average:.2f}")
print(f"Underlayer etch rate: {rate_under:.3f} nm/s")
print(f"Underlayer opening time: {under_time:.2f} s")
print(f"PS left after underlayer: {ps_left_under:.2f} nm")
print(f"Interface width, rough: {wall_width:.1f} nm")
print(f"Nominal PMMA domain width: {domain:.1f} nm")
print(f"Half of final PS height: {half_height:.1f} nm")
print(f"Ohnishi number at trench edge: {o_star:.2f}")
print(f"MMA fraction at trench edge: {f_star:.3f}")
print(f"Shift of each trench wall: {wall_shift:.2f} nm")
print(f"Trench width at half height: {trench:.2f} nm")
print(f"Residue at trench centre: {center_residue:.2f} nm")
print("success")
```

Output:

```
PS atoms C, H, O: 8, 8, 0
PS total atoms N: 16
PS N_C - N_O: 8
PS Ohnishi number: 2.0
PMMA atoms C, H, O: 5, 8, 2
PMMA total atoms N: 15
PMMA N_C - N_O: 3
PMMA Ohnishi number: 5.0
PMMA/PS etch-rate ratio: 2.50
Ratio if H is wrongly omitted: 2.333
Units in open test chain: 250
Open-chain PS number: 2.0010
Open-chain PMMA number: 5.0027
Lamellar period: 28.0 nm
Film thickness: 30.0 nm
PMMA etch rate, rough: 1.00 nm/s
Rate constant k: 0.200 nm/s
PS etch rate: 0.400 nm/s
PMMA clearing time: 30.0 s
PS lost: 12.0 nm
PS left: 18.0 nm
PS density, rough: 1.05 g/cm3
PMMA density, rough: 1.18 g/cm3
PS unit molar mass: 104.15 g/mol
PMMA unit molar mass: 100.12 g/mol
PS unit molar volume: 99.19 cm3/mol
PMMA unit molar volume: 84.84 cm3/mol
Ratio with real densities: 2.281
PS left with real densities: 16.85 nm
Ratio for b = +0.1 nm/s: 2.20
PS left for b = +0.1 nm/s: 16.36 nm
Ratio for b = -0.1 nm/s: 3.00
PS left for b = -0.1 nm/s: 20.00 nm
Underlayer thickness: 6.0 nm
Underlayer MMA mole fraction: 0.40
Underlayer Ohnishi number: 2.60
Wrong mole-average number: 3.20
Underlayer etch rate: 0.520 nm/s
Underlayer opening time: 11.54 s
PS left after underlayer: 13.38 nm
Interface width, rough: 5.0 nm
Nominal PMMA domain width: 14.0 nm
Half of final PS height: 9.0 nm
Ohnishi number at trench edge: 3.50
MMA fraction at trench edge: 0.727
Shift of each trench wall: 1.23 nm
Trench width at half height: 11.55 nm
Residue at trench centre: 0.35 nm
success
```
